# Sparse Gaussian-process potentials: predictive variance far from the inducing points: a program that tests the result

```python
# Sparse Gaussian-process pair potential: predictive variance far from inducing points.
# Prior phi ~ GP(0,k), k(r,r') = s^2 exp(-(r-r')^2/(2 l^2)); data y = trimer energies
# (sum of phi over 3 bonds), noise parameter sig. z: inducing distances, K = k(z,z),
# A = Cov(energies, phi(z)), ks = k(z,r), Q = ks^T K^-1 ks, Sigma = (K + A^T A/sig^2)^-1.
# Under test: shared mean w^T y with w = A Sigma ks/sig^2; v_SoR = ks^T Sigma ks -> 0 and
# v_PP = k - Q + v_SoR -> s^2 far from z; R = mean-square error of the sparse mean under
# the full prior obeys R >= v_exact and R -> s^2. Independent road: explicit Fourier
# features (quadrature of the spectral density), feature-space conditioning, Monte Carlo.
# Hartree atomic units.
import numpy as np
from scipy.constants import physical_constants

eV = physical_constants['Hartree energy in eV'][0]
D, a, r0 = 0.02, 0.6, 5.5
s, ell, sig = 0.02, 0.6, 1e-3
N, lo, hi, dz = 40, 4.5, 7.5, 0.5
rng = np.random.default_rng(1)
morse = lambda r: D*(np.exp(-2*a*(r-r0)) - 2*np.exp(-a*(r-r0)))
bonds = rng.uniform(lo, hi, (N, 3))
y = morse(bonds).sum(1)
Z = np.arange(lo, hi + 1e-9, dz)

def kern(x, xp):
    return s**2*np.exp(-np.subtract.outer(x, xp)**2/(2*ell**2))
def cov_energy(x):
    return kern(bonds.ravel(), x).reshape(N, 3, -1).sum(1)
C = cov_energy(bonds.ravel()).reshape(N, N, 3).sum(2) + sig**2*np.eye(N)

def sparse(z, x):
    K, A, ks = kern(z, z), cov_energy(z), kern(z, x)
    Sig = np.linalg.inv(K + A.T@A/sig**2)
    Q = ks.T@np.linalg.solve(K, ks)
    sor = ks.T@Sig@ks
    return Q, sor, kern(x, x) - Q + sor, A@Sig@ks/sig**2, Sig
def exact_and_risk(x, w):
    c = cov_energy(x)
    vex = s**2 - np.sum(c*np.linalg.solve(C, c), 0)
    return vex, s**2 - 2*np.sum(w*c, 0) + np.sum(w*(C@w), 0)

# Fourier feature map g(r) with g(r).g(r') = k(r,r'), and its derivative
h = 0.1
t = (np.arange(90) + 0.5)*h
amp, om = s*np.sqrt(2*h*np.exp(-t**2/2)/np.sqrt(2*np.pi)), t/ell
feat = lambda x: np.hstack([amp*np.cos(np.outer(x, om)), amp*np.sin(np.outer(x, om))])
dfeat = lambda x: np.hstack([-amp*om*np.sin(np.outer(x, om)), amp*om*np.cos(np.outer(x, om))])
FZ = feat(Z)
project = lambda F: np.linalg.lstsq(FZ.T, F.T, rcond=None)[0].T@FZ
G = feat(bonds.ravel()).reshape(N, 3, -1).sum(1)
Gp = project(G)
post = lambda g: np.linalg.inv(np.eye(g.shape[1]) + g.T@g/sig**2)
Pp, Pe = post(Gp), post(G)
quad = lambda F, P: np.sum((F@P)*F, 1)

x = np.array([2.0, 2.5, 3.0, 3.5, 4.0, 4.5, 5.75, 7.5, 9.0, 10.0])
F = feat(x)
Fp = project(F)
assert np.allclose(F@F.T, kern(x, x), rtol=0, atol=1e-12*s**2)
Qm, Sm, Pm, w, Sig = sparse(Z, x)
Q, vs, vp, mu = np.diag(Qm), np.diag(Sm), np.diag(Pm), w.T@y
vex, R = exact_and_risk(x, w)
# formulas against feature-space projection and conditioning
assert np.allclose(np.sum((F - Fp)**2, 1), s**2 - Q, rtol=0, atol=1e-10*s**2)
assert np.allclose(quad(Fp, Pp), vs, rtol=1e-6, atol=0)
assert np.allclose(quad(F, Pp), vp, rtol=1e-6, atol=0)
assert np.allclose(quad(F, Pe), vex, rtol=1e-6, atol=0)
assert np.allclose(Fp@Pp@Gp.T@y/sig**2, mu, rtol=0, atol=1e-9)
assert np.allclose(F@Pp@Gp.T@y/sig**2, mu, rtol=0, atol=1e-9)
assert np.allclose(np.sum((F - w.T@G)**2, 1) + sig**2*np.sum(w**2, 0), R, rtol=1e-6, atol=0)
wex = np.linalg.solve(C, cov_energy(x))
assert np.allclose(vex + np.sum((w-wex)*(C@(w-wex)), 0), R, rtol=1e-6, atol=0)
# Monte Carlo over the three generative models; tolerance 5 standard errors
tri = np.array([2.8, 3.0, 3.2])
_, St, Pt, wt, _ = sparse(Z, tri)
ns = 40000
xi, eps = rng.standard_normal((ns, F.shape[1])), sig*rng.standard_normal((ns, N))
yp, yt = xi@Gp.T + eps, xi@G.T + eps
tol = 5*np.sqrt(2/ns)
for fs, yy, v in ((Fp, yp, vs), (F, yp, vp), (F, yt, R)):
    assert np.all(abs(np.mean((xi@fs.T - yy@w)**2, 0)/v - 1) < tol)
mc_tri = np.mean((xi@feat(tri).sum(0) - yp@wt.sum(1))**2)
assert abs(mc_tri/Pt.sum() - 1) < tol and mc_tri > 2*np.trace(Pt)
# bounds and limits
lam = np.linalg.eigvalsh(kern(Z, Z))
tiny = 1e-12*s**2
assert np.all(vs <= Q*(1+1e-9)) and np.all(Q <= s**2 + tiny) and np.all(vp <= s**2 + tiny)
assert np.all(Q <= np.sum(kern(Z, x)**2, 0)/lam[0]) and np.all(R >= vex - tiny)
for i in (0, -1):
    assert vs[i] < vs[6] and vs[i] < 1e-5*s**2
    assert abs(vp[i]/s**2 - 1) < 1e-3 and abs(R[i]/s**2 - 1) < 1e-3
# Gaussian decay rate, v_SoR taken from N x N conditioning with covariance Q
A, K = cov_energy(Z), kern(Z, Z)
def sor_function_space(r):
    c = np.linalg.solve(K, kern(Z, r))
    q = A@c
    QNN = A@np.linalg.solve(K, A.T)
    return kern(Z, r)@c - q@np.linalg.solve(QNN + sig**2*np.eye(N), q)
ratio = [sor_function_space(hi+d)/(Sig[-1, -1]*s**4*np.exp(-d**2/ell**2)) for d in (2., 4., 8.)]
assert abs(ratio[2]-1) < 1e-3 and abs(ratio[2]-1) < abs(ratio[1]-1) < abs(ratio[0]-1)
# variance of the derivative phi'(r)
dk = -np.subtract.outer(x, Z)/ell**2*kern(x, Z)
ds = np.sum((dk@Sig)*dk, 1)
dp = s**2/ell**2 - np.sum(dk.T*np.linalg.solve(K, dk.T), 0) + ds
assert np.allclose(quad(project(dfeat(x)), Pp), ds, rtol=1e-6, atol=0)
assert np.allclose(quad(dfeat(x), Pp), dp, rtol=1e-6, atol=0)
assert ds[0] < 1e-3*s**2/ell**2 and abs(dp[0]*ell**2/s**2 - 1) < 1e-3
# inducing points without data: no collapse
xa = np.array([2.75])
_, Sa, Pa, wa, _ = sparse(np.arange(2.0, hi + 1e-9, dz), xa)
va = exact_and_risk(xa, wa)[0][0]
S0 = sparse(Z, xa)[1][0, 0]
assert Sa[0, 0] > 0.8*s**2 and abs(Sa[0, 0] - va) < 0.05*s**2 and S0 < 0.01*s**2
# data without inducing points; PP below exact at inducing points
xb = np.array([7.25, 5.0])
_, Sb, Pb, wb, _ = sparse(Z[:3], xb)
vb, Rb = exact_and_risk(xb, wb)
assert Pb[0, 0] > 0.9*s**2 and vb[0] < 0.01*s**2 and Sb[0, 0] < 0.01*s**2
assert Pb[1, 1] < vb[1]
_, _, Pz, wz, _ = sparse(Z, Z)
assert np.all(np.diag(Pz) < exact_and_risk(Z, wz)[0])
# finite-rank kernel (p.p')^4 on unit vectors in two dimensions
ang, th = np.array([0.0, 0.2, 0.4, 0.6, 0.8]), 1.5
def q_dot(zz):
    kk = np.cos(zz - th)**4
    return kk@np.linalg.solve(np.cos(np.subtract.outer(zz, zz))**4, kk)
q5, q3 = q_dot(ang), q_dot(ang[:3])
assert abs(q5 - 1) < 1e-6 and 0 < q3 < 0.1
# true error in the repulsive wall
err = abs(morse(x[2]) - mu[2])
assert err > 50*np.sqrt(vs[2]) and err > 5*np.sqrt(vp[2])

grid = np.linspace(2.0, 10.0, 801)
_, Sg, Pg, _, _ = sparse(Z, grid)
sg, pg = np.sqrt(np.diag(Sg)), np.sqrt(np.diag(Pg))
r_flag = grid[(grid < lo) & (pg > 0.1*s)].max()
rmse = np.sqrt(np.mean((A@Sig@A.T@y/sig**2 - y)**2))
sq = np.sqrt
print(f"Morse D = {D} Ha, a = {a} 1/bohr, r0 = {r0} bohr")
print(f"kernel s = {s} Ha, l = {ell} bohr, sigma = {sig} Ha")
print(f"N = {N} trimers, bonds in [{lo}, {hi}] bohr, M = {len(Z)}, spacing {dz} bohr")
print(f"K eigenvalues min {lam[0]:.3e}, max {lam[-1]:.3e} Ha^2; training RMSE {rmse:.3e} Ha")
print("r (bohr) | target, mean, sqrtQ, sd_SoR (Ha)")
for i, r in enumerate(x):
    print(f"{r:5.2f} | {morse(r):+.4e} {mu[i]:+.4e} {sq(Q[i]):.3e} {sq(vs[i]):.3e}")
print("r (bohr) | sd_PP, sd_exact, sqrtR (Ha), bound |ks|^2/lam_min (Ha^2)")
for i, r in enumerate(x):
    b = np.sum(kern(Z, r)**2)/lam[0]
    print(f"{r:5.2f} | {sq(vp[i]):.4e} {sq(vex[i]):.4e} {sq(R[i]):.4e} {b:.3e}")
print(f"max sd_SoR on [2,10] bohr = {sg.max():.3e} Ha at r = {grid[sg.argmax()]:.2f} bohr")
print(f"sd_PP > 0.1 s = {0.1*s:.3f} Ha at r <= {r_flag:.2f} bohr")
print(f"Sigma_MM = {Sig[-1, -1]:.4e} 1/Ha^2")
print("v_SoR/asymptote at d = 2, 4, 8 bohr: " + ", ".join(f"{q:.5f}" for q in ratio))
print(f"prior sd of phi' s/l = {s/ell:.4e} Ha/bohr")
for i in (0, 2, 6):
    print(f"sd phi' at {x[i]:.2f} bohr: SoR {sq(ds[i]):.3e}, PP {sq(dp[i]):.4e} Ha/bohr")
print(f"trimer (2.8,3.0,3.2 bohr): sd_SoR {sq(St.sum()):.3e}, sd_PP {sq(Pt.sum()):.4e} Ha")
print(f"  diagonal-only PP {sq(np.trace(Pt)):.4e}, Monte Carlo {sq(mc_tri):.4e} Ha")
print(f"Monte Carlo samples {ns}, relative tolerance on variance {tol:.3f}")
print(f"r = 2.75 bohr, z from 2.0 bohr: sd_SoR {sq(Sa[0,0]):.4e}, sd_PP {sq(Pa[0,0]):.4e} Ha")
print(f"  sd_exact {sq(va):.4e} Ha; z from 4.5 bohr: sd_SoR {sq(S0):.3e} Ha")
for j in (0, 1):
    print(f"z up to {Z[2]} bohr, r = {xb[j]} bohr: sd_SoR {sq(Sb[j,j]):.3e}, sd_PP {sq(Pb[j,j]):.3e} Ha")
    print(f"  sd_exact {sq(vb[j]):.3e}, sqrtR {sq(Rb[j]):.3e} Ha")
print(f"(p.p')^4, angles 0..0.8 rad step 0.2, test {th} rad: Q/k M=5 {q5:.6f}, M=3 {q3:.4f}")
print(f"r = 3 bohr: error {err:.4f} Ha = {err*eV:.3f} eV")
print(f"  sd_SoR {sq(vs[2]):.3e} Ha = {sq(vs[2])*eV:.4f} eV, error/sd = {err/sq(vs[2]):.0f}")
print(f"  sd_PP {sq(vp[2]):.4e} Ha = {sq(vp[2])*eV:.4f} eV, error/sd = {err/sq(vp[2]):.1f}")
print("tests ok")
```

Running it gives:

```
Morse D = 0.02 Ha, a = 0.6 1/bohr, r0 = 5.5 bohr
kernel s = 0.02 Ha, l = 0.6 bohr, sigma = 0.001 Ha
N = 40 trimers, bonds in [4.5, 7.5] bohr, M = 7, spacing 0.5 bohr
K eigenvalues min 7.445e-06, max 1.092e-03 Ha^2; training RMSE 2.353e-04 Ha
r (bohr) | target, mean, sqrtQ, sd_SoR (Ha)
 2.00 | +1.0071e+00 +1.9318e-06 6.074e-06 5.373e-07
 2.50 | +4.8998e-01 +4.1377e-05 1.341e-04 1.171e-05
 3.00 | +2.2244e-01 +4.1220e-04 1.436e-03 1.217e-04
 3.50 | +8.7659e-02 +1.6983e-03 7.258e-03 5.722e-04
 4.00 | +2.2609e-02 +1.3601e-03 1.683e-02 1.067e-03
 4.50 | -6.4824e-03 -7.1457e-03 2.000e-02 5.318e-04
 5.75 | -1.9612e-02 -1.9483e-02 1.999e-02 2.258e-04
 7.50 | -1.0233e-02 -9.7138e-03 2.000e-02 5.316e-04
 9.00 | -4.5983e-03 -1.9369e-04 1.436e-03 1.177e-04
10.00 | -2.5979e-03 -6.4589e-07 6.074e-06 5.199e-07
r (bohr) | sd_PP, sd_exact, sqrtR (Ha), bound |ks|^2/lam_min (Ha^2)
 2.00 | 2.0000e-02 2.0000e-02 2.0000e-02 6.204e-10
 2.50 | 2.0000e-02 1.9998e-02 2.0000e-02 3.218e-07
 3.00 | 1.9949e-02 1.9843e-02 1.9951e-02 4.181e-05
 3.50 | 1.8645e-02 1.7372e-02 1.8689e-02 1.378e-03
 4.00 | 1.0861e-02 8.2738e-03 1.1184e-02 1.211e-02
 4.50 | 5.3180e-04 6.5667e-04 9.4263e-04 3.360e-02
 5.75 | 6.5411e-04 2.5305e-04 4.3732e-04 4.571e-02
 7.50 | 5.3158e-04 8.2274e-04 1.7215e-03 3.360e-02
 9.00 | 1.9949e-02 1.9845e-02 1.9967e-02 4.181e-05
10.00 | 2.0000e-02 2.0000e-02 2.0000e-02 6.204e-10
max sd_SoR on [2,10] bohr = 1.069e-03 Ha at r = 4.03 bohr
sd_PP > 0.1 s = 0.002 Ha at r <= 4.37 bohr
Sigma_MM = 6.3815e+01 1/Ha^2
v_SoR/asymptote at d = 2, 4, 8 bohr: 0.84085, 0.98942, 0.99996
prior sd of phi' s/l = 3.3333e-02 Ha/bohr
sd phi' at 2.00 bohr: SoR 3.699e-06, PP 3.3333e-02 Ha/bohr
sd phi' at 3.00 bohr: SoR 4.763e-04, PP 3.2837e-02 Ha/bohr
sd phi' at 5.75 bohr: SoR 8.182e-04, PP 9.1974e-04 Ha/bohr
trimer (2.8,3.0,3.2 bohr): sd_SoR 4.236e-04, sd_PP 5.7696e-02 Ha
  diagonal-only PP 3.4476e-02, Monte Carlo 5.7792e-02 Ha
Monte Carlo samples 40000, relative tolerance on variance 0.035
r = 2.75 bohr, z from 2.0 bohr: sd_SoR 1.9959e-02, sd_PP 1.9972e-02 Ha
  sd_exact 1.9978e-02 Ha; z from 4.5 bohr: sd_SoR 4.149e-05 Ha
z up to 5.5 bohr, r = 7.25 bohr: sd_SoR 6.194e-06, sd_PP 2.000e-02 Ha
  sd_exact 3.377e-04, sqrtR 1.968e-02 Ha
z up to 5.5 bohr, r = 5.0 bohr: sd_SoR 1.957e-04, sd_PP 1.957e-04 Ha
  sd_exact 2.997e-04, sqrtR 4.252e-03 Ha
(p.p')^4, angles 0..0.8 rad step 0.2, test 1.5 rad: Q/k M=5 1.000000, M=3 0.0346
r = 3 bohr: error 0.2220 Ha = 6.042 eV
  sd_SoR 1.217e-04 Ha = 0.0033 eV, error/sd = 1825
  sd_PP 1.9949e-02 Ha = 0.5428 eV, error/sd = 11.1
tests ok
```
